# Electrical asymmetry: limits and scaling

**Conventions.** The powered electrode carries $\phi(t)+\eta$ relative to ground, with dc self-bias $\eta$ and

$$\phi=V_0[\cos(x+\theta)+r\cos 2x],\qquad x=\omega t .$$

Unless stated otherwise $r=1$. The extremes over one period are $\phi_{\max}$ and $\phi_{\min}$.

**Premises.** The bulk voltage drop is zero. Sheath $j$ (p powered, g grounded) has area $A_j$ and constant net ion density $n_j$, hence voltage $a_jQ_j^2$ with $a_j=1/(2e\varepsilon_0n_jA_j^2)$. The total charge $Q_p+Q_g=Q$ is constant, and each sheath charge falls to zero at least once per period.

## Results

$$\eta=-\frac{\phi_{\max}+\varepsilon\,\phi_{\min}}{1+\varepsilon},\qquad \varepsilon=\frac{a_g}{a_p}=\frac{n_pA_p^2}{n_gA_g^2}$$

**Scaling.** $\eta/V_0$ depends on $\varepsilon,\theta,r$. At fixed $\varepsilon$, frequency, pressure and ion mass drop out.

| Parameter | Regime | Bias |
|---|---|---|
| $\varepsilon$ | small | $-\phi_{\max}+\varepsilon\Delta$ |
| $\varepsilon$ | large | $-\phi_{\min}-\Delta/\varepsilon$ |
| $\theta$ ($\varepsilon=1$) | near 0 | $V_0\left(-\frac{7}{16}+\frac{\sqrt{15}}{8}\lvert\theta\rvert+\frac{17}{120}\theta^2\right)$ |
| $r$ ($\varepsilon=1,\theta=0$) | $r\le\frac14$ | $-rV_0$ |
| $r$ ($\varepsilon=1,\theta=0$) | $r\ge\frac14$ | $-V_0\left(\frac12-\frac{1}{16r}\right)$ |

Here $\Delta=\phi_{\max}-\phi_{\min}$.

**Crossovers.** The bias is midway between its $\varepsilon$ limits at $\varepsilon=1$. The $r$ regimes meet at $r=\frac14$. For $\varepsilon=1$, $\eta$ changes sign at $\theta=\pi/4$ and reaches $+7V_0/16$ at $\pi/2$.

## Proofs

**Bias.** Voltage balance reads $\phi+\eta=-a_pQ_p^2+a_g(Q-Q_p)^2$. Its derivative with respect to $Q_p$ is negative, so the extremes of $\phi$ coincide with sheath collapse:

$$\phi_{\max}+\eta=a_gQ^2,\qquad \phi_{\min}+\eta=-a_pQ^2 .$$

Eliminating $Q$ gives $\eta$. Rewriting it as $\eta=-\phi_{\max}+\Delta\,\varepsilon/(1+\varepsilon)$ gives both $\varepsilon$ limits and the midpoint.

**Phase.** Let $f=\phi/V_0$. At $\theta=0$, with $c=\cos x$, $f=2c^2+c-1$ has maximum 2 and minimum $-\frac98$ at $c=-\frac14$. An extremum followed in $\theta$ has slope $f_\theta$ and curvature $f_{\theta\theta}-f_{x\theta}^2/f_{xx}$. For small $\theta>0$, the minimum with $\sin x>0$ is the lower one, so

$$f_{\max}=2-\tfrac25\theta^2,\qquad f_{\min}=-\tfrac98-\tfrac{\sqrt{15}}4\theta+\tfrac7{60}\theta^2$$

to second order. Reversing $x$ shows that $\eta$ is even in $\theta$. Shifting $x$ by $\pi/2$ gives $\eta(\theta-\pi/2)=-\eta(\theta)$ for $\varepsilon=1$, which fixes the zero and the value at $\pi/2$.

For any fixed $\varepsilon$, the change from $\theta=0$ to $\pi/2$ is $7V_0/8$. By continuity, some phase gives zero bias if $\frac9{16}\le\varepsilon\le\frac{16}9$.

**Amplitude ratio.** At $\theta=0$, $f=r(2c^2-1)+c$ has maximum $1+r$. Its minimum is $r-1$ for $r\le\frac14$ and $-r-1/(8r)$ above. At fixed $V_t=(1+r)V_0$, the upper branch obeys

$$\frac14-\frac{|\eta|}{V_t}=\frac{(2r-1)^2}{16r(1+r)} .$$

The lower branch gives at most $V_t/5$, so the largest bias magnitude is $V_t/4$, at $r=\frac12$.

## Numbers

Take O₂ at 10 Pa, driven at 13.56 and 27.12 MHz, with assumed $V_0$ = 100 V and assumed $\varepsilon=1$.

| $\theta$ | $\eta$ (V) | Straight line (V) |
|---|---|---|
| 0 | −43.8 | −43.8 |
| $\pi/16$ | −33.7 | −32.8 |
| $\pi/8$ | −22.9 | −21.9 |
| $3\pi/16$ | −11.6 | −10.9 |
| $\pi/4$ | 0 | 0 |
| $\pi/2$ | 43.8 | 43.8 |

The largest tabulated departure from the line is 1.1 V. Near $\theta=0$ the bias shifts by 0.845 V per degree.

At $\theta=0$ the two voltage minima lie 21.4 ns before and after the maximum, and each sheath peaks at $\Delta/2$ = 156 V. Keeping $V_t$ = 200 V but choosing $r=\frac12$ changes the bias from −43.8 V to −50.0 V.